Why Fixed Charge Prevents Pull-In of an Ideal Air-Gap Plate

A parallel-plate conductor on a spring shows no pull-in at fixed charge because the electric force on it depends on its charge and not on the width of the gap. A small push towards the other electrode leaves the attraction unchanged, while the spring pulls back harder. At fixed voltage the same push draws extra charge from the source and the attraction grows. For a plate balanced beyond one third of the gap, the attraction grows faster than the spring force, and the plate runs away.

This holds for a plate that stays flat and parallel to the electrode. A plate free to tilt or bend can become unstable even at fixed charge, as shown below. Nor does the absence of pull-in mean the absence of contact: in the ideal model enough charge brings the plate down smoothly, and between real surfaces van der Waals attraction closes the last part of the gap with a snap.

**The model and its force**

A rigid plate of area A faces a fixed electrode across an empty gap of rest width g. The plate moves by x towards the electrode, so the remaining gap is g − x. A linear spring of stiffness k pulls it back with force kx. The field is uniform between the plates and zero outside, and there is no other capacitance.

Let the plate carry charge Q and the electrode −Q. By Gauss's law a wide sheet with charge Q/A per unit area produces a field Q/(2ε₀A) on each side. In the gap the fields of the two sheets add:

E = Q/(ε₀A)

The voltage is this field times the gap, which gives the capacitance C:

V = Q(g − x)/(ε₀A),  C = Q/V = ε₀A/(g − x)

The plate exerts no net force on itself, so it feels the field of the other sheet alone, half of E. The attraction is

F = Q · Q/(2ε₀A) = Q²/(2ε₀A)

The gap does not appear, because the field of a wide sheet does not weaken with distance as long as the distance is small compared with the width of the sheet.

**Fixed charge**

With the source disconnected, the energy of plate and spring is

U(x) = Q²/(2C) + kx²/2 = Q²(g − x)/(2ε₀A) + kx²/2

Its first derivative vanishes at equilibrium, and its second derivative is the net stiffness:

U′ = −Q²/(2ε₀A) + kx
U″ = k

The electrical energy is linear in x, so it shifts the equilibrium without softening the spring. For each charge there is one equilibrium,

x = Q²/(2ε₀Ak)

and it is stable. The plate reaches the electrode when x = g, at the charge

Q_c = √(2ε₀Akg)

Below Q_c every position in the gap can be held. This is a statement about slow charging. If the charge is placed suddenly on a plate at rest, the force F is constant and the motion without damping continues until the work Fx equals the spring energy kx²/2. That happens at x = 2F/k, twice the equilibrium displacement. The plate then strikes the electrode if its equilibrium lies at or beyond g/2. This is overshoot and not an instability of the equilibrium.

**Fixed voltage**

A battery now holds V constant, and its energy must be counted. When it delivers charge dQ at voltage V, it loses energy V dQ. Up to a constant, its energy is therefore −VQ = −CV². Adding the field energy CV²/2 leaves −CV²/2, so the potential that governs the motion is

Π(x) = −CV²/2 + kx²/2

Since dC/dx = ε₀A/(g − x)², differentiation gives

Π′ = kx − ε₀AV²/(2(g − x)²)
Π″ = k − ε₀AV²/(g − x)³

Equilibrium requires Π′ = 0, that is ε₀AV² = 2kx(g − x)². Inserting this in Π″ gives the net stiffness at equilibrium:

Π″ = k − 2kx/(g − x) = k(g − 3x)/(g − x)

It is positive for x < g/3, zero at g/3 and negative beyond. The voltage needed to hold the plate at x follows from the same condition:

V² = 2kx(g − x)²/(ε₀A)

The derivative of x(g − x)² is (g − x)² − 2x(g − x) = (g − x)(g − 3x), so the holding voltage is largest at x = g/3. There x(g − x)² = (g/3)(4g²/9) = 4g³/27, and the pull-in voltage is

V_PI = √(8kg³/(27ε₀A))

Above V_PI there is no equilibrium in the gap.

**Where the instability comes from**

The force law F = Q²/(2ε₀A) holds in both cases, since the plate cannot sense what is connected to it except through its charge. Differentiating it gives

dF/dx = (Q/(ε₀A)) dQ/dx

The attraction can change with position only if the charge changes. At fixed charge dQ/dx = 0. At fixed voltage Q = CV, so

dQ/dx = V dC/dx = Q/(g − x)
dF/dx = Q²/(ε₀A(g − x)) = 2F/(g − x)

With F = kx at equilibrium this is 2kx/(g − x), the whole of the term that was subtracted from k above. The battery therefore closes a feedback loop: a smaller gap means more capacitance, more charge and more force. Disconnecting it opens the loop. The voltage then falls in proportion to the gap, and the attraction stays constant.

The value g/3 can be read from relative changes, because the two forces are equal at equilibrium. A small step dx raises the spring force by the fraction dx/x. It raises the charge at fixed voltage by the fraction dx/(g − x), and the force, which goes as the square of the charge, by twice that. The two fractions are equal when 1/x = 2/(g − x), or x = g/3.

**One set of equilibria, two kinds of stability**

A static balance of forces involves Q, V and x, and does not depend on whether the source is still connected. The two experiments thus share the same equilibria. What differs is which quantity stays constant during a disturbance.

This leads to a rule that also serves for other geometries. Suppose the slope of the potential has the form

U′ = kx − λh(x)

where λ stands for Q² or V², whichever is held fixed, and h is positive. Equilibrium requires λ = kx/h. Along the set of equilibria,

dλ/dx = k/h − kxh′/h² = (k − λh′)/h = U″/h

An equilibrium is stable against motion along x where the held quantity must be raised to move it forward. The rule says nothing about other ways of moving, such as the tilt treated below. Here Q² = 2ε₀Akx rises all the way to contact, while V² rises only up to g/3 and then falls.

**A suspended metal segment**

Take a metal segment of on-chip wiring, 2 µm wide and 20 µm long, suspended over an air gap of 100 nm, with k = 60 N/m. This is a reasonable stiffness for a metal bridge clamped at both ends. Under a uniform load q per unit length, beam theory gives the deflection qs²(L − s)²/(24EI) at distance s from one end, where L is the length, E here is the elastic modulus, and I = wt³/12 for width w and thickness t. At the centre this is qL⁴/(384EI). The total load qL divided by it is 384EI/L³ = 32Ewt³/L³. A thickness of 400 nm and a rough modulus of 120 GPa give about 61 N/m. This assumes a stress-free film. The bridge buckles at a compressive stress of π²Et²/(3L²), about 160 MPa, so the stress of real metal films matters: 100 MPa of tension raises the stiffness to about 100 N/m, and 100 MPa of compression lowers it to about 23 N/m.

The rest capacitance is C₀ = ε₀A/g = 3.542 fF, so ε₀A = C₀g = 3.542 × 10⁻²² F·m. Then

V_PI = √(8 × 60 × 10⁻²¹ / (27 × 3.542 × 10⁻²²)) V = 7.085 V
Q_c = √(2 × 3.542 × 10⁻²² × 60 × 10⁻⁷) C = 65.19 fC

Four equilibria show the difference:

x = 20 nm: Q = 29.15 fC, V = 6.586 V
x = 33.33 nm: Q = 37.64 fC, V = 7.085 V
x = 50 nm: Q = 46.10 fC, V = 6.508 V
x = 80 nm: Q = 58.31 fC, V = 3.293 V

The charge rises throughout, whereas the voltage passes through its maximum at one third of the gap. At fixed charge the net stiffness is 60 N/m in all four rows. At fixed voltage it is 30, 0, −60 and −420 N/m.

Now push the plate from its equilibrium at 50 nm to 51 nm. Before the push, spring and attraction each amount to 60 N/m × 50 nm = 3000 nN. The push adds 60 nN to the spring force. At fixed voltage the gap shrinks from 50 to 49 nm, the charge rises by the factor 50/49, or 2.04 %, and the attraction rises by

3000 nN × ((50/49)² − 1) = 123.7 nN

This exceeds the 60 nN from the spring, so the plate continues towards the electrode. At fixed charge the voltage drops by 2 %, the attraction does not rise, and the extra 60 nN brings the plate back.

**Stray capacitance acts as a small battery**

Suppose the plate is isolated from the source but remains joined to a stray capacitance C_p = cC₀ that does not depend on x. The total charge Q_t is fixed, but the share on the plate is not. When the gap closes, the common voltage falls, the stray capacitor gives up charge, and the plate receives it.

Write d = g − x. The total capacitance is

C + C_p = ε₀A/d + cε₀A/g = ε₀A(g + cd)/(gd)

The plate holds the charge Q = CQ_t/(C + C_p) = Q_t g/(g + cd), so

F = Q_t²g²/(2ε₀A(g + cd)²)

Since d decreases as x increases, dF/dx = 2cF/(g + cd). With F = kx the net stiffness is

k − 2ckx/(g + cd) = k[g(1 + c) − 3cx]/(g + c(g − x))

It vanishes at

x = g(1 + c)/(3c)

This point lies inside the gap if 1 + c < 3c, that is if c > 1/2. A stray capacitance up to half of C₀ leaves the whole travel stable. For c = 1 pull-in occurs at 66.67 nm in the example. For very large c the stray capacitor supplies charge with hardly any change of voltage, and the limit returns to g/3.

The permitted stray capacitance is small: C₀/2 = 1.771 fF. At a rough 0.2 fF/µm for ordinary wiring, 8.9 µm of attached wire reaches it. The fringe capacitance of the segment itself, treated below, uses part of this allowance: for a long strip 400 nm thick, c = 1/2 already gives pull-in near 79 nm, c = 1 gives it near 62 nm, and stable travel to 90 nm allows only c ≈ 0.3, or about 5.5 µm of wire. For this plate, fixed charge in the useful sense requires a switch very close to the plate.

**Tilt and bending let the charge move**

Fixed total charge does not fix its distribution. If one part of the conductor comes closer to the electrode, charge flows there from the rest of the conductor, and the feedback reappears locally.

Consider first a rigid plate of length L held by a spring k/2 at each end and tilted by a small angle θ. At distance s from its centre the gap is d − sθ. Treating each strip as a parallel-plate capacitor and expanding to second order in θ,

C = (ε₀A/(Ld)) ∫ (1 + sθ/d + s²θ²/d²) ds = (ε₀A/d)(1 + L²θ²/(12d²))

The integral runs from −L/2 to L/2. The linear term cancels, and the mean of s² is L²/12. At fixed charge the field energy becomes

Q²/(2C) ≈ Q²d/(2ε₀A) − Q²L²θ²/(24ε₀Ad)

With Q²/(ε₀A) = 2kx the last term is −kxL²θ²/(12d). The spring ends move by x ± θL/2, and their energy is

(k/4)[(x + θL/2)² + (x − θL/2)²] = kx²/2 + kL²θ²/8

The parallel position is stable against tilt if 1/8 > x/(12d), or x < 3(g − x)/2, which means x < 3g/5. With these end springs the plate tips along its length at 60 nm. It does so with a snap, and the limit is sensitive to asymmetry: springs that differ from k/2 by ±5 % lower it to about 55 nm, and by ±10 % to about 52 nm. This assumes that roll about the long axis is restrained: two springs on that axis do not resist roll, and the plate would roll at any charge. Four springs k/4 at the corners give the limit 3g/5 in both directions. Supports that resist rotation more strongly move the limit outwards.

A clamped bridge bends instead. Let its centre deflection be ug and its shape ug(1 − cos φ)/2, with φ running from 0 to 2π along the length. The local gap is a + b cos φ, where a = g − ug/2 and b = ug/2. The substitution t = tan(φ/2) gives the mean of its inverse over one period:

(1/2π) ∫ 2 dt/((a + b) + (a − b)t²) = 1/√((a + b)(a − b)) = 1/(g√(1 − u))

Here t runs from −∞ to ∞. Hence C = C₀/√(1 − u). The bending energy (EI/2)∫(w″)² ds of this shape, where w(s) now denotes the deflection, is K(ug)²/2 with K = 2π⁴EI/L³, about 31 N/m for the segment. This is about half of the 61 N/m found above, because the mean of the shape is half its centre value. The energy at fixed charge is

U = Q²√(1 − u)/(2C₀) + Kg²u²/2

Setting dU/du = 0 gives

Q² = 4C₀Kg² u√(1 − u)

By the rule above, stability ends where this is largest. Setting the derivative of its logarithm to zero gives 1/u = 1/(2(1 − u)), so u = 2/3. At fixed voltage the field and battery together contribute −C₀V²/(2√(1 − u)), and the same steps give

V² = (4Kg²/C₀) u(1 − u)^(3/2)

Its maximum satisfies 1/u = 3/(2(1 − u)), so u = 2/5. In this one-shape model, pull-in comes at a centre deflection of 66.7 nm at fixed charge and 40 nm at fixed voltage, the latter at about 8.1 V. A beam left free to choose its shape gives nearly the same: about 67 nm, 40 nm and 8.0 V, without residual stress. Fixed charge extends the stable travel of the bridge but does not remove the instability.

**Other limits for the same segment**

Fringing adds capacitance at the edges. A calculation for a long thin strip above a ground plane, without plate thickness or end edges, gives 16.8 % of C₀ at the rest gap. This part varies with the gap, so the rule for constant stray capacitance does not apply directly. With fringing included at fixed charge, the net stiffness of this thin parallel strip stays at or above about 0.67k for travel up to 90 nm. The real thickness of 400 nm raises the fringe share to about 24 % and lowers the least stiffness to about 0.5k, and the end edges lower it somewhat further. Fringing softens the spring here but does not cause pull-in over that range. It also shifts the values of the ideal model: for the thick strip V_PI falls by about 2 % to 6.95 V, and the charge needed at 50 nm rises by about 12 % to 52 fC.

Van der Waals attraction does depend on the gap at fixed charge. For flat faces without retardation it is HA/(6πd³), where H is the Hamaker constant, and it grows with x at the rate HA/(2πd⁴). The net stiffness vanishes when this rate equals k:

d = (HA/(2πk))^(1/4)

A rough H of 4 × 10⁻¹⁹ J gives 14 nm. The softening by fringing raises this gap to about 16 nm, and retardation lowers it by somewhat under 1 nm. A plate kept parallel would thus have roughly 84 to 86 nm of stable travel and would then snap down through surface forces.

The charge must also stay on the plate. The field at the contact charge is 1.841 MV/cm; at the van der Waals snap, which comes earlier, it is about 1.7 MV/cm. For a rough work function of 4.5 eV and a gap of 14 nm, the tunnelling probability is about exp(−260), which is negligible between smooth faces; roughness raises the local field and is left out. During slow charging of the rigid plate the voltage never exceeds V_PI = 7.085 V, far below the few hundred volts, roughly, that an ordinary gas discharge needs. In a gap this narrow, field emission from asperities must be considered instead. The voltage exceeds the work function between about 7 and 71 nm of travel, and the field there reaches about 1.5 MV/cm. For a flat barrier over 100 nm², ten times the gap field takes hours or far longer to remove 1 % of the charge, while twenty times the field, beyond 33 nm of travel, takes about a tenth of a second or less. With only about 7 V available, a sharp tip does not produce the second case. An ellipsoidal tip 10 to 30 nm tall with twentyfold enhancement has a radius of 1 nm or less; its field decays within the barrier, and its emission is negligible. Such a field over the whole barrier needs a blunt asperity reaching within roughly 3 nm of the opposite face. Leakage through the supports is not included. It would lower the charge and let the plate drift back towards its rest position.

**Comparison with real air gaps**

Air gaps in chip wiring usually lie between neighbouring narrow lines held by solid dielectric, with widths and spacings of tens of nanometres, roughly. The segment here is much wider and is unsupported over 20 µm, which is far from typical and was chosen so that the parallel-plate field is a fair approximation. Logic circuits run at roughly 1 V, well below the roughly 7 V found for the rigid plate and 8 V for the bridge, and driven lines are closer to fixed voltage than to fixed charge. A real suspended bridge does not stay flat: within the one-shape model, bending reduces the stable travel at fixed charge from the full 100 nm to 66.7 nm. Any attached wiring reduces it further: the charge C_pV on the wiring already falls with travel beyond 40 nm, so the total charge reaches its maximum before 66.7 nm. The numerical output below lists the main values of the ideal model; the bridge voltages, the thick-strip fringing, the effects of stress and spring mismatch, and the emission estimates are not part of it.

Table of computed values

```
Plate width: 2 um
Plate length: 20 um
Rest gap g: 100 nm
Spring stiffness k: 60 N/m
Bridge thickness for stiffness check: 400 nm
Bridge modulus, rough: 120 GPa
Bridge centre stiffness, rough: 61 N/m
Rest capacitance C0: 3.542 fF
Pull-in voltage V_PI: 7.085 V
Travel at voltage pull-in: 33.33 nm
Charge at g/3: 37.64 fC
Charge at contact: 65.19 fC
Field at voltage pull-in: 1.063 MV/cm
Field at contact charge: 1.841 MV/cm
x (nm), Q (fC), V (V), k at fixed Q, k at fixed V (N/m)
20.00, 29.15, 6.586, 60.00, 30.00
33.33, 37.64, 7.085, 60.00, 0.00
50.00, 46.10, 6.508, 60.00, -60.00
80.00, 58.31, 3.293, 60.00, -420.00
Push from x = 50 nm to 51 nm:
  force before push: 3000 nN
  rise of spring force: 60 nN
  rise of pull at fixed V: 123.7 nN
  rise of pull at fixed Q: 0.00 nN
  charge inflow at fixed V: 2.04 %
  voltage drop at fixed Q: 2 %
Stray capacitance limit C0/2: 1.771 fF
Wiring capacitance, rough: 0.2 fF/um
Wire length reaching that limit: 8.9 um
Pull-in travel for stray = C0: 66.67 nm
Fringe capacitance at rest gap: 16.8 % of C0
Least stiffness/k with fringe, to 90 nm: 0.67 (ratio)
Tilt limit, end springs, fixed Q: 60 nm
Bridge centre limit, fixed Q: 66.7 nm
Bridge centre limit, fixed V: 40 nm
Hamaker constant, rough: 4 x 1e-19 J
Gap at van der Waals snap, fixed Q: 14 nm
Stable travel left by it: 86 nm
Work function, rough: 4.5 eV
Tunnelling exponent at snap gap: 2.6e+02 (pure number)
```
